# Harrison-Tersoff Alignment: Valence Offsets and the Interface Dipole: a program that tests the result

```python
# RESULT UNDER TEST: Harrison-Tersoff lineup of tetrahedral semiconductors.
# Hybrid energy h=(s+3p)/4; M=mean of cation and anion h; Ev=valence edge.
# Neutral offset = (Ev-M)_A-(Ev-M)_B; added shift of A = -(M_A-M_B);
# dipole per area from B to A = eps0*(M_A-M_B)/e. B is GaAs throughout.
# Energies in eV and lengths in nm, except inside the atomic solver (hartree).
# The levels are not converged in the basis: a much larger one lowers them by
# 0.015 to 0.09 eV. That moves the neutral offsets by less than 0.02 eV, but it
# halves the Ge/GaAs dipole, to about 0.17 pC/m.
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, scf

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
HBAR2_M = sc.hbar**2 / sc.m_e / sc.e * 1e18      # eV nm^2
E2_EPS0 = sc.e / sc.epsilon_0 * 1e9              # eV nm


def atom_solver(symbol, n_open, basis="def2-tzvp", free_s=True,
                relativistic=False):
    """Configuration-averaged Hartree-Fock atom with an open p^n shell."""
    shells = [b for b in gto.basis.load(basis, symbol) if b[0] <= 2]
    if free_s:   # uncontracted s functions let the core relax
        exps = sorted({p[0] for b in shells if b[0] == 0 for p in b[1:]})
        shells = [[0, [x, 1.0]] for x in exps] + [b for b in shells if b[0]]
    mol = gto.M(atom=[[symbol, (0, 0, 0)]], basis={symbol: shells},
                spin=n_open, verbose=0)
    overlap = mol.intor("int1e_ovlp")
    if relativistic:
        hcore = scf.ROHF(mol).sfx2c1e().get_hcore()
    else:
        hcore = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    eri = mol.intor("int2e", aosym="s8")
    loc = mol.ao_loc_nr()
    starts = {0: [], 1: [], 2: []}
    for i in range(mol.nbas):
        l = mol.bas_angular(i)
        for c in range(mol.bas_nctr(i)):
            starts[l].append(loc[i] + c * (2 * l + 1))
    starts = {l: np.array(v, dtype=int) for l, v in starts.items() if v}
    closed = {0: 3, 1: 1, 2: 0} if symbol == "Al" else {0: 4, 1: 2, 2: 1}

    def block(matrix, l):
        return sum(matrix[np.ix_(starts[l] + m, starts[l] + m)]
                   for m in range(2 * l + 1)) / (2 * l + 1)

    def mean_field(dms):
        vj, vk = scf.hf.dot_eri_dm(eri, dms, hermi=1)
        return vj - vk / 2

    def densities(coef):
        d_closed, d_open = np.zeros_like(hcore), np.zeros_like(hcore)
        for l, ix in starts.items():
            c = coef[l][:, :closed[l]]
            for m in range(2 * l + 1):
                d_closed[np.ix_(ix + m, ix + m)] += 2 * c @ c.T
        o = coef[1][:, closed[1]]
        for m in range(3):
            ix = starts[1] + m
            d_open[np.ix_(ix, ix)] += n_open / 3 * np.outer(o, o)
        return d_closed, d_open

    s_blocks = {l: block(overlap, l) for l in starts}
    guess = np.asarray(scf.hf.init_guess_by_minao(mol))
    f_start = hcore + mean_field(guess)
    fock = {l: block(f_start, l) for l in starts}
    pair_factor = (n_open - 1) / n_open * 6 / 5   # removes self-interaction
    nu, nc = n_open / 3, closed[1]
    converged = False
    for _ in range(300):
        coef = {l: eigh(fock[l], s_blocks[l])[1] for l in starts}
        d_closed, d_open = densities(coef)
        g_closed, g_open = mean_field(np.array([d_closed, d_open]))
        f_closed = hcore + g_closed + g_open
        f_open = hcore + g_closed + pair_factor * g_open
        new = {l: block(f_closed, l) for l in starts}
        c = coef[1]
        rc, ro = c.T @ new[1] @ c, c.T @ block(f_open, 1) @ c
        r = ro.copy()
        r[:nc, :] = rc[:nc, :]
        r[:, :nc] = rc[:, :nc]
        mixed = (2 * rc - nu * ro) / (2 - nu)     # closed-open stationarity
        r[:nc, nc] = mixed[:nc, nc]
        r[nc, :nc] = mixed[nc, :nc]
        sc_p = s_blocks[1] @ c
        new[1] = sc_p @ r @ sc_p.T
        # test the residual in the orbital basis, then damp the update
        error = max(np.abs(coef[l].T @ (new[l] - fock[l]) @ coef[l])
                    [:closed[l] + 1, :closed[l] + 1].max() for l in starts)
        if error < 2e-7:
            converged = True
            break
        fock = {l: 0.5 * fock[l] + 0.5 * new[l] for l in starts}
    assert converged, symbol
    s_vec = np.zeros(len(hcore))
    s_vec[starts[0]] = coef[0][:, closed[0] - 1]
    p_vecs = np.zeros((3, len(hcore)))
    for m in range(3):
        p_vecs[m, starts[1] + m] = coef[1][:, nc]
    e_s = s_vec @ f_closed @ s_vec
    e_p = p_vecs[0] @ f_open @ p_vecs[0]
    return (np.array([e_s, e_p]) * HARTREE,
            (hcore, eri, d_closed, s_vec, p_vecs))


def determinant_average(data, n, s_hole=False):
    """Mean energy of every determinant of p^n, from spin densities."""
    hcore, eri, d_closed, s_vec, p_vecs = data
    energies = []
    for chosen in combinations(range(6), n):
        d = np.array([d_closed / 2, d_closed / 2])
        if s_hole:
            d[0] -= np.outer(s_vec, s_vec)
        for k in chosen:
            d[k // 3] += np.outer(p_vecs[k % 3], p_vecs[k % 3])
        vj, vk = scf.hf.dot_eri_dm(eri, d, hermi=1)
        total = d[0] + d[1]
        energies.append(np.sum(hcore * total)
                        + 0.5 * np.sum((vj[0] + vj[1]) * total)
                        - 0.5 * np.sum(vk * d))
    return np.mean(energies) * HARTREE


open_shell = {"Al": 1, "Ga": 1, "Ge": 2, "As": 3}
level, level_rel = {}, {}
for sym, n in open_shell.items():
    level[sym], orbital_data = atom_solver(sym, n)
    level_rel[sym], _ = atom_solver(sym, n, relativistic=True)
    if sym == "Ge":
        e_full = determinant_average(orbital_data, 2)
        removal_p = e_full - determinant_average(orbital_data, 1)
        removal_s = e_full - determinant_average(orbital_data, 2, True)
        assert abs(removal_p - level[sym][1]) < 1e-4
        assert abs(removal_s - level[sym][0]) < 1e-4
other_basis, _ = atom_solver("Ga", 1, basis="def2-qzvp", free_s=False)
basis_change = np.abs(other_basis - level["Ga"]).max()
assert basis_change < 0.05

# Harrison scaling coefficients and rough lattice constants
eta = {"ss": -1.32, "sp": 1.42, "pps": 2.22, "ppp": -0.63}
lattice = {"GaAs": 0.5653, "AlAs": 0.5661, "Ge": 0.5658}
atoms = {"GaAs": ("Ga", "As"), "AlAs": ("Al", "As"), "Ge": ("Ge", "Ge")}


def hybrid(sp):
    return (sp[0] + 3 * sp[1]) / 4


def mean_hybrid(name, table):
    return np.mean([hybrid(table[x]) for x in atoms[name]])


def valence_edge(name, table, a):
    pc, pa = (table[x][1] for x in atoms[name])
    scale = HBAR2_M / (3 * a * a / 16)
    vxx = 4 / 3 * (eta["pps"] + 2 * eta["ppp"]) * scale
    return (pc + pa) / 2 - np.hypot((pc - pa) / 2, vxx)


N = 16                                  # (110) planes in the superlattice
A0 = lattice["GaAs"]
BOND = A0 * np.sqrt(3) / 4
CELL = A0 * np.array([[0, 0, 1], [.5, -.5, 0], [N / 2, 0, N / 2]])
DIRECTIONS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
NORMAL = np.array([1, 1, 0]) / np.sqrt(2)
cations = np.array([j * A0 / 2 * np.array([1, 0, 1]) for j in range(N)])
anions = cations + A0 / 4 * DIRECTIONS[1]
links = []
for j in range(N):
    for direction in DIRECTIONS:
        b = A0 / 4 * direction
        for jj in range(N):
            frac = (cations[j] + b - anions[jj]) @ np.linalg.inv(CELL)
            if np.allclose(frac, np.rint(frac), atol=1e-6):
                links.append((j, jj, b))
assert len(links) == 4 * N


def slater_koster(b):
    u = b / BOND
    v = np.zeros((4, 4))
    v[0, 0] = eta["ss"]
    v[0, 1:], v[1:, 0] = eta["sp"] * u, -eta["sp"] * u
    v[1:, 1:] = ((eta["pps"] - eta["ppp"]) * np.outer(u, u)
                 + eta["ppp"] * np.eye(3))
    return v * HBAR2_M / BOND**2


def bond_hybrids(b):
    u = np.sqrt(3) * b / BOND
    return np.r_[1, u] / 2, np.r_[1, -u] / 2


hc0, ha0 = bond_hybrids(links[0][2])
V2 = -hc0 @ slater_koster(links[0][2]) @ ha0


def hamiltonian(left, right, step, kpts, bonds_only=False):
    """H and dH/dk along the normal; left half is raised by step."""
    onsite = []
    for j in range(N):
        for x in atoms[left if j < N // 2 else right]:
            s, p = level[x]
            if bonds_only:
                s = p = hybrid(level[x])
            onsite += list(np.array([s, p, p, p])
                           + (step if j < N // 2 else 0))
    h = np.zeros((len(kpts), 8 * N, 8 * N), complex)
    dh = np.zeros_like(h)
    kcart = 2 * np.pi * np.asarray(kpts) @ np.linalg.inv(CELL).T
    for j, jj, b in links:
        v = slater_koster(b)
        if bonds_only:
            hc, ha = bond_hybrids(b)
            v = np.outer(hc, ha) * (hc @ v @ ha)
        term = np.exp(1j * kcart @ b)[:, None, None] * v
        rows, cols = slice(8*j, 8*j + 4), slice(8*jj + 4, 8*jj + 8)
        h[:, rows, cols] += term
        dh[:, rows, cols] += 1j * (b @ NORMAL) * term
    h = h + h.conj().transpose(0, 2, 1) + np.diag(onsite)
    return h, dh + dh.conj().transpose(0, 2, 1)


COUPLING = E2_EPS0 / (2 * A0)
laplacian = (2 * np.eye(N) - np.roll(np.eye(N), 1, 0)
             - np.roll(np.eye(N), -1, 0))
POISSON = COUPLING * np.linalg.pinv(laplacian)


def self_consistent(h0):
    """Newton solution for plane potentials U and electron numbers."""
    u = np.zeros(N)
    for _ in range(30):
        energy, vec = np.linalg.eigh(h0 + np.diag(np.repeat(u, 8)))
        number, chi = np.zeros(N), np.zeros((N, N))
        for e, c in zip(energy, vec):
            cv = c[:, :4 * N].reshape(N, 8, -1)
            cc = c[:, 4 * N:].reshape(N, 8, -1)
            number += 2 * np.sum(np.abs(cv)**2, axis=(1, 2)) / len(h0)
            gap = e[None, 4 * N:] - e[:4 * N, None]
            assert gap.min() > 0
            m = cv.conj().transpose(0, 2, 1) @ cc / np.sqrt(gap)
            m = m.reshape(N, -1)
            chi -= 4 * (m @ m.conj().T).real / len(h0)
        residual = POISSON @ (number - 8) - u
        if np.abs(residual).max() < 1e-9:
            return u, number
        u = u + np.linalg.solve(np.eye(N) - POISSON @ chi, residual)
    raise AssertionError("superlattice not converged")


def plateau_difference(u):
    q = N // 4
    return u[q - 1:q + 1].mean() - u[q + N//2 - 1:q + N//2 + 1].mean()


mesh = [((i + .5) / 4, (j + .5) / 4, 0) for i in range(2) for j in range(4)]
gamma = [(0, 0, 0)]

# Valence edge: formula against diagonalization, and Gamma is the maximum
for name in atoms:
    edge = valence_edge(name, level, A0)
    e_gamma = np.linalg.eigvalsh(hamiltonian(name, name, 0, gamma)[0])[0]
    assert np.allclose(e_gamma[4*N - 3:4*N], edge, atol=1e-8)
    e_mesh = np.linalg.eigvalsh(hamiltonian(name, name, 0, mesh)[0])
    assert e_mesh[:, 4*N - 1].max() < edge

# Independent bonds: neutrality at equal M, nonlinear transfer away from it
bond_test = {}
for name in ("AlAs", "Ge"):
    mismatch = mean_hybrid(name, level) - mean_hybrid("GaAs", level)
    h, _ = hamiltonian(name, "GaAs", -mismatch, gamma, True)
    _, number = self_consistent(h)
    assert np.abs(number - 8).max() < 1e-8
    step = 0.5 - mismatch               # leaves M_A-M_B = 0.5 eV unscreened
    h, _ = hamiltonian(name, "GaAs", step, gamma, True)
    u, number = self_consistent(h)
    ca, aa = (hybrid(level[x]) for x in atoms[name])
    cb, ab = (hybrid(level[x]) for x in atoms["GaAs"])

    def transfer(shift):
        x1, x2 = ca + shift - ab, cb - aa - shift
        return x1 / np.hypot(x1, 2*V2) - x2 / np.hypot(x2, 2*V2)

    root = brentq(lambda t: t - step + COUPLING * transfer(t), -5, 5)
    assert abs(step + plateau_difference(u) - root) < 1e-7
    assert abs(number[N // 2] - 8 - transfer(root)) < 1e-7
    bond_test[name] = (root + mismatch, transfer(root))

# Full bands: residual of an imposed step against the bulk 1/epsilon
h, dh = hamiltonian("GaAs", "GaAs", 0, mesh)
energy, vec = np.linalg.eigh(h)
polar_sum = 0
for e, c, d in zip(energy, vec, dh):
    velocity = c[:, 4*N:].conj().T @ d @ c[:, :4*N]
    gap = e[4*N:, None] - e[None, :4*N]
    polar_sum += np.sum(np.abs(velocity)**2 / gap**3) / len(mesh)
eps_model = 1 + 4 * E2_EPS0 * polar_sum / (N * A0**3 / 4)
h, _ = hamiltonian("GaAs", "GaAs", 0.2, mesh)
u, _ = self_consistent(h)
step_left = 0.2 + plateau_difference(u)
# tolerance: finite slab thickness and the finite size of the step
assert abs(step_left / 0.2 * eps_model - 1) < 0.15

print("Atomic levels, averaged Hartree-Fock: s, p, hybrid (eV)")
for sym in level:
    s, p = level[sym]
    print(f"  {sym}: {s:.3f}, {p:.3f}, {hybrid(level[sym]):.3f}")
print(f"Ge removal energies from determinants s, p: "
      f"{removal_s:.3f}, {removal_p:.3f} eV")
print(f"Largest Ga level change with basis: {basis_change:.4f} eV")
print(f"hbar^2/m = {HBAR2_M:.5f} eV nm^2; bond coupling V2 = {V2:.3f} eV")
print("Material: lattice constant (nm), V_xx, Ev, M, Ev-M (eV)")
for name, a in lattice.items():
    vxx = 4/3 * (eta["pps"] + 2*eta["ppp"]) * HBAR2_M / (3*a*a/16)
    ev, mh = valence_edge(name, level, a), mean_hybrid(name, level)
    print(f"  {name}: {a:.4f}, {vxx:.3f}, {ev:.3f}, {mh:.3f}, {ev-mh:.3f}")
print(f"Plane spacing: {A0/np.sqrt(8):.4f} nm; "
      f"e^2/(2 a eps0) = {COUPLING:.3f} eV")
print(f"GaAs full-band model dielectric constant: {eps_model:.2f}")
print(f"Imposed GaAs step 0.200 eV leaves {step_left:.4f} eV; "
      f"0.200/epsilon = {0.2/eps_model:.4f} eV")
so_split = {"GaAs": 0.34, "AlAs": 0.28, "Ge": 0.29}   # rough inputs, eV
print("Rough spin-orbit splittings (eV): "
      + ", ".join(f"{k} {v:.2f}" for k, v in so_split.items()))
for name in ("AlAs", "Ge"):
    def offsets(table, a_left):
        natural = (valence_edge(name, table, a_left)
                   - valence_edge("GaAs", table, A0))
        diff = mean_hybrid(name, table) - mean_hybrid("GaAs", table)
        return natural, diff, natural - diff

    natural, diff, neutral = offsets(level, lattice[name])
    rel = offsets(level_rel, lattice[name])[2]
    same_a = offsets(level, A0)[2]
    h, _ = hamiltonian(name, "GaAs", 0, mesh)
    u, _ = self_consistent(h)
    # shift at the GaAs lattice constant; natural uses each material's own
    band_shift = plateau_difference(u)
    dipole = sc.epsilon_0 * diff
    sheet = dipole / (A0 * 1e-9 / np.sqrt(8)) * 100
    left, moved = bond_test[name]
    print(f"{name}/GaAs (positive offset: {name} valence edge higher)")
    print(f"  natural offset: {natural:+.3f} eV")
    print(f"  mean-hybrid difference M_A-M_B: {diff:+.4f} eV")
    print(f"  added shift of {name}: {-diff:+.4f} eV")
    print(f"  neutral offset: {neutral:+.3f} eV")
    print(f"  dipole per area, GaAs to {name}: {dipole*1e12:+.3f} pC/m")
    print(f"  equivalent adjacent-plane charge: {sheet:+.3f} uC/cm2")
    print(f"  bond test: 0.500 eV misalignment leaves {left:.3f} eV, "
          f"moves {moved:.4f} electrons per cell")
    print(f"  offset with finite screening (GaAs epsilon): {neutral+diff/eps_model:+.3f} eV")
    print(f"  full-band self-consistent shift: {band_shift:+.3f} eV, "
          f"offset {natural+band_shift:+.3f} eV")
    print(f"  scalar-relativistic change of neutral offset: "
          f"{rel-neutral:+.3f} eV")
    print(f"  spin-orbit change of offset: "
          f"{(so_split[name]-so_split['GaAs'])/3:+.3f} eV")
    print(f"  change if lattice constants are equal: "
          f"{same_a-neutral:+.4f} eV")
print(f"Thermal energy at 300 K: {sc.k*300/sc.e:.4f} eV")
print("all assertions hold")
```

Running it gives:

```
Atomic levels, averaged Hartree-Fock: s, p, hybrid (eV)
  Al: -10.683, -5.698, -6.944
  Ga: -11.517, -5.649, -7.116
  Ge: -15.070, -7.262, -9.214
  As: -18.827, -8.911, -11.390
Ge removal energies from determinants s, p: -15.070, -7.262 eV
Largest Ga level change with basis: 0.0342 eV
hbar^2/m = 0.07620 eV nm^2; bond coupling V2 = 4.101 eV
Material: lattice constant (nm), V_xx, Ev, M, Ev-M (eV)
  GaAs: 0.5653, 1.628, -9.584, -9.253, -0.331
  AlAs: 0.5661, 1.623, -9.588, -9.167, -0.421
  Ge: 0.5658, 1.625, -8.886, -9.214, 0.327
Plane spacing: 0.1999 nm; e^2/(2 a eps0) = 16.005 eV
GaAs full-band model dielectric constant: 7.37
Imposed GaAs step 0.200 eV leaves 0.0274 eV; 0.200/epsilon = 0.0271 eV
Rough spin-orbit splittings (eV): GaAs 0.34, AlAs 0.28, Ge 0.29
AlAs/GaAs (positive offset: AlAs valence edge higher)
  natural offset: -0.004 eV
  mean-hybrid difference M_A-M_B: +0.0860 eV
  added shift of AlAs: -0.0860 eV
  neutral offset: -0.090 eV
  dipole per area, GaAs to AlAs: +0.761 pC/m
  equivalent adjacent-plane charge: +0.381 uC/cm2
  bond test: 0.500 eV misalignment leaves 0.136 eV, moves 0.0228 electrons per cell
  offset with finite screening (GaAs epsilon): -0.078 eV
  full-band self-consistent shift: -0.094 eV, offset -0.098 eV
  scalar-relativistic change of neutral offset: -0.023 eV
  spin-orbit change of offset: -0.020 eV
  change if lattice constants are equal: -0.0033 eV
Ge/GaAs (positive offset: Ge valence edge higher)
  natural offset: +0.698 eV
  mean-hybrid difference M_A-M_B: +0.0394 eV
  added shift of Ge: -0.0394 eV
  neutral offset: +0.659 eV
  dipole per area, GaAs to Ge: +0.349 pC/m
  equivalent adjacent-plane charge: +0.175 uC/cm2
  bond test: 0.500 eV misalignment leaves 0.110 eV, moves 0.0244 electrons per cell
  offset with finite screening (GaAs epsilon): +0.664 eV
  full-band self-consistent shift: -0.055 eV, offset +0.643 eV
  scalar-relativistic change of neutral offset: +0.000 eV
  spin-orbit change of offset: -0.017 eV
  change if lattice constants are equal: -0.0029 eV
Thermal energy at 300 K: 0.0259 eV
all assertions hold
```
